# Cusp-cancelled Monte Carlo estimator for the density at a nucleus: verification in Python

```python
# Result under test: the density at a nucleus (charge Z, at the origin) is the mean over |Psi|^2 of
#   g = -[f'(r) + f(r) D] / (4 pi r^2),   f(0) = 1, f'(0) = 2Z,
# summed over electrons. D = outward radial derivative of ln|Psi|^2, averaged over inversion of
# that electron. The variance is finite for the s-orbital states used here, but in general not
# with occupied p orbitals, where a node of Psi can pass through the nucleus. A histogram in a
# small ball of volume V has variance close to rho/V.
# Hartree atomic units. Lithium electrons 0 and 1 have spin up, electron 2 has spin down.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.special import gammainc
from pyscf import gto, scf

rng = np.random.default_rng(20240)
pi = np.pi


def by_parts(f, df, slope, r):
    return -(df + f * slope) / (4 * pi * r**2)


def ball(radius):
    return 4 * pi * radius**3 / 3


# ---------------- hydrogen ----------------
rho_h = 1 / pi


def histogram_mse(eps, n):
    p = gammainc(3, 2 * eps)          # probability of finding the 1s electron in the ball
    return (p / ball(eps) - rho_h)**2 + p * (1 - p) / (n * ball(eps)**2)


def best_histogram(n):
    res = minimize_scalar(lambda t: histogram_mse(np.exp(t), n),
                          bounds=(np.log(1e-4), 0.0), method='bounded',
                          options={'xatol': 1e-8})
    return np.exp(res.x), np.sqrt(res.fun)


p_small = gammainc(3, 2e-3)
assert abs(p_small * (1 - p_small) / ball(1e-3)**2 / (rho_h / ball(1e-3)) - 1) < 3e-3
assert abs((p_small / ball(1e-3) / rho_h - 1) / (-1.5e-3) - 1) < 0.01
eps_a, rms_a = best_histogram(1e10)
eps_b, rms_b = best_histogram(1e12)
assert abs(eps_b / (2e12)**-0.2 - 1) < 0.02
rms_exponent = np.log(rms_b / rms_a) / np.log(100)
assert abs(rms_exponent + 0.2) < 0.005


def hydrogen_moment(f, df, power, r_min):
    def integrand(t):                 # t = ln r
        r = np.exp(t)
        return 4 * r**3 * np.exp(-2 * r) * by_parts(f(r), df(r), -2.0, r)**power
    return quad(integrand, np.log(r_min), np.log(40), limit=400)[0]


cut_a = hydrogen_moment(lambda r: 1.0, lambda r: 0.0, 2, 1e-4)
cut_b = hydrogen_moment(lambda r: 1.0, lambda r: 0.0, 2, 1e-5)
assert abs(cut_b * 1e-5 * pi**2 - 1) < 1e-3      # infinite variance when f = 1
mean_lin = hydrogen_moment(lambda r: 1 + 2 * r, lambda r: 2.0, 1, 1e-7)
var_lin = hydrogen_moment(lambda r: 1 + 2 * r, lambda r: 2.0, 2, 1e-7) - mean_lin**2
assert abs(mean_lin - rho_h) < 1e-5 and abs(var_lin - rho_h**2) < 1e-5

n_h = 1_000_000
r_h = rng.gamma(3.0, 0.5, n_h)
g_lin = by_parts(1 + 2 * r_h, 2.0, -2.0, r_h)
g_zero = by_parts(1 + 2 * r_h + 2 * r_h**2, 2 + 4 * r_h, -2.0, r_h)
err_lin = g_lin.std() / np.sqrt(n_h)
assert abs(g_lin.mean() - rho_h) < 5 * err_lin
assert np.max(np.abs(g_zero - rho_h)) < 1e-8
eps_opt, rms_opt = best_histogram(n_h)

pc = const.physical_constants
bohr = pc['Bohr radius'][0]
mhz_per_g = (2 / 3 * const.mu_0 * abs(pc['electron g factor'][0]) * pc['Bohr magneton'][0]
             * pc['nuclear magneton'][0] / bohr**3 / const.h / 1e6)
a_hydrogen = mhz_per_g * pc['proton g factor'][0] * g_zero.mean()

print("HYDROGEN, samples:", n_h)
print(f"exact density at nucleus     {rho_h:.6f} bohr^-3")
for eps in (0.1, 0.05, 0.02):
    hit = (r_h < eps) / ball(eps)
    print(f"histogram eps={eps:.2f} bohr: {hit.mean():.4f} +- {hit.std()/np.sqrt(n_h):.4f}"
          f" bohr^-3, std per sample {hit.std():.2f}")
print(f"best histogram radius        {eps_opt:.4f} bohr")
print(f"its relative rms error       {100*rms_opt/rho_h:.2f} %")
print(f"exponent of rms error in n   {rms_exponent:.4f}")
print(f"f=1 second moment, r_min=1e-4: {cut_a:.1f} bohr^-6")
print(f"f=1 second moment, r_min=1e-5: {cut_b:.1f} bohr^-6")
print(f"f=1+2r: {g_lin.mean():.6f} +- {err_lin:.6f} bohr^-3, std per sample {g_lin.std():.4f}")
print(f"f=1+2r variance by quadrature {var_lin:.6f} bohr^-6")
print(f"f=1+2r+2r^2: {g_zero.mean():.6f} bohr^-3, largest deviation "
      f"{np.max(np.abs(g_zero-rho_h)):.1e}")
print(f"hydrogen A/h, fixed proton   {a_hydrogen:.2f} MHz")

# ---------------- lithium: Hartree-Fock orbitals with the nuclear cusp ----------------
Z = 3.0
zetas = (0.7, 1.1, 1.8, 2.9, 4.6, 7.4)


def basis(r):
    core = np.exp(-Z * r)
    val, der = [core], [-Z * core]
    for z in zetas:
        e = np.exp(-z * r)
        val.append(r * r * e)
        der.append((2 * r - z * r * r) * e)
    return np.array(val), np.array(der)


x, w = np.polynomial.legendre.leggauss(1200)
x = (x + 1) / 2
r_q = 40 * x**3
weight = w / 2 * 120 * x**2 * 4 * pi * r_q**2
val, der = basis(r_q)
nb = len(val)
overlap = (val * weight) @ val.T
h_core = 0.5 * (der * weight) @ der.T - Z * (val * weight / r_q) @ val.T
pairs = (val[:, None] * val[None] * weight).reshape(nb * nb, -1)
eri = (pairs @ (1 / np.maximum.outer(r_q, r_q)) @ pairs.T).reshape(nb, nb, nb, nb)
f_up, f_dn = h_core, h_core
d_up = d_dn = np.zeros((nb, nb))
for cycle in range(200):
    c_up = eigh(f_up, overlap)[1]
    c_dn = eigh(f_dn, overlap)[1]
    new_up = c_up[:, :2] @ c_up[:, :2].T
    new_dn = c_dn[:, :1] @ c_dn[:, :1].T
    mix = 1.0 if cycle == 0 else 0.6
    old_energy = 0.5 * np.sum((h_core + f_up) * d_up + (h_core + f_dn) * d_dn)
    d_up = mix * new_up + (1 - mix) * d_up
    d_dn = mix * new_dn + (1 - mix) * d_dn
    coulomb = np.einsum('abcd,cd->ab', eri, d_up + d_dn)
    f_up = h_core + coulomb - np.einsum('acbd,cd->ab', eri, d_up)
    f_dn = h_core + coulomb - np.einsum('acbd,cd->ab', eri, d_dn)
    energy = 0.5 * np.sum((h_core + f_up) * d_up + (h_core + f_dn) * d_dn)
assert abs(energy - old_energy) < 1e-8
coef = np.array([c_up[:, 0], c_up[:, 1], c_dn[:, 0]])
mol = gto.M(atom='Li 0 0 0', spin=1, verbose=0,
            basis={'Li': gto.expand_etbs([(0, 18, 0.02, 2.4)])})
energy_gauss = scf.UHF(mol).kernel()
assert abs(energy - energy_gauss) < 1e-3


def orbitals(r):
    v, d = basis(r)
    return coef @ v, coef @ d


at_zero = orbitals(np.zeros(1))[0][:, 0]
hf_up, hf_dn = at_zero[0]**2 + at_zero[1]**2, at_zero[2]**2

# ---------------- correlated state: determinant times exp(sum of u) ----------------
kappa = 2.0                            # u(r) = -(c/kappa) exp(-kappa r), u'(0) = c
cusp = np.array([[0, .25, .5], [.25, 0, .5], [.5, .5, 0]])


def pair_factor_squared(pos):
    total = 0.0
    for i, j in ((0, 1), (0, 2), (1, 2)):
        dist = np.linalg.norm(pos[:, i] - pos[:, j], axis=1)
        total = total - cusp[i, j] / kappa * np.exp(-kappa * dist)
    return np.exp(2 * total)


def log_density(pos):
    v = [orbitals(np.linalg.norm(pos[:, i], axis=1))[0] for i in range(3)]
    det = (v[0][0] * v[1][1] - v[0][1] * v[1][0]) * v[2][2]
    return np.log(det**2 * pair_factor_squared(pos))


def slopes(pos):
    """Radii, plain outward slopes of ln|Psi|^2, and inversion-averaged slopes."""
    r = np.linalg.norm(pos, axis=2).T
    (v0, d0), (v1, d1), (v2, d2) = [orbitals(r[i]) for i in range(3)]
    det = v0[0] * v1[1] - v0[1] * v1[0]
    det_slope = [2 * (d0[0] * v1[1] - d0[1] * v1[0]) / det,
                 2 * (v0[0] * d1[1] - v0[1] * d1[0]) / det,
                 2 * d2[2] / v2[2]]
    plain, averaged = np.empty_like(r), np.empty_like(r)
    for i in range(3):
        logs, outward = [], []
        for sign in (1, -1):
            here = sign * pos[:, i]
            log_j, slope = 0.0, 0.0
            for j in range(3):
                if j != i:
                    diff = here - pos[:, j]
                    dist = np.sqrt(np.einsum('nk,nk->n', diff, diff))
                    e = 2 * cusp[i, j] * np.exp(-kappa * dist)
                    log_j = log_j - e / kappa
                    slope = slope + e * np.einsum('nk,nk->n', diff, here) / (dist * r[i])
            logs.append(log_j)
            outward.append(slope)
        share = 1 / (1 + np.exp(logs[1] - logs[0]))
        plain[i] = det_slope[i] + outward[0]
        averaged[i] = det_slope[i] + share * outward[0] + (1 - share) * outward[1]
    return r, plain, averaged


# slopes against finite differences
probe = np.array([[[0.3, -0.2, 0.4], [1.1, 0.7, -1.5], [-0.2, 0.35, 0.1]]])
r_p, plain_p, _ = slopes(probe)
for i in range(3):
    step = 1e-5
    outer, inner = probe.copy(), probe.copy()
    outer[0, i] *= 1 + step / r_p[i, 0]
    inner[0, i] *= 1 - step / r_p[i, 0]
    numeric = (log_density(outer) - log_density(inner))[0] / (2 * step)
    assert abs(numeric - plain_p[i, 0]) < 1e-5 * (1 + abs(numeric))

# growth of the estimator as electron 0 nears the nucleus, others fixed
growth = []
for radius in (1e-4, 1e-5):
    near = probe.copy()
    near[0, 0] = radius * np.array([0.6, 0.0, 0.8])
    r_n, plain_n, aver_n = slopes(near)
    growth.append([abs(by_parts(1 + 2 * Z * radius, 2 * Z, s[0, 0], radius))
                   for s in (plain_n, aver_n)])
power_plain, power_aver = np.log(np.array(growth[1]) / np.array(growth[0])) / np.log(0.1)
assert abs(power_plain + 2) < 0.05 and abs(power_aver + 1) < 0.05

# slope 2/x at distance x from the node r_0 = r_1
gap = 1e-4
node = probe.copy()
node[0, 0] *= (r_p[1, 0] + gap) / r_p[0, 0]
node_product = slopes(node)[2][0, 0] * gap
assert abs(node_product - 2) < 0.02

# ---------------- independent samples by rejection ----------------
x_t = np.linspace(0, 1, 20001)
r_t = 40 * x_t**3
orb_t = orbitals(r_t)[0]
# orbital left for the other up electron when one up electron sits at the nucleus
partner = (at_zero[0] * orb_t[1] - at_zero[1] * orb_t[0]) / np.sqrt(hf_up)
tables = []
for shape in (orb_t[0], orb_t[1], orb_t[2], partner):
    cdf = cumulative_trapezoid(4 * pi * r_t**2 * shape**2 * 120 * x_t**2, x_t, initial=0)
    assert abs(cdf[-1] - 1) < 1e-4
    tables.append(cdf / cdf[-1])


def draw_radius(k, n):
    return np.interp(rng.random(n), tables[k], r_t)


def place(radii):
    d = rng.standard_normal((radii.shape[1], len(radii), 3))
    return d * (radii.T / np.linalg.norm(d, axis=2))[:, :, None]


def draw_determinant(n):
    # the up pair is used only in symmetric sums, so its labels need no shuffling
    r = np.array([draw_radius(k, n) for k in range(3)])
    v0, v1 = orbitals(r[0])[0], orbitals(r[1])[0]
    direct, swapped = v0[0] * v1[1], v0[1] * v1[0]
    keep = rng.random(n) * 2 * (direct**2 + swapped**2) < (direct - swapped)**2
    return place(r[:, keep])


# reference without derivatives: one electron put at the nucleus
reference = []
for batch in range(10):
    pos = draw_determinant(200_000)
    norm = pair_factor_squared(pos).mean()
    pos[:, 2] = 0
    ref_dn = hf_dn * pair_factor_squared(pos).mean() / norm
    n = len(pos)
    pos = place(np.array([np.zeros(n), draw_radius(3, n), draw_radius(2, n)]))
    ref_up = hf_up * pair_factor_squared(pos).mean() / norm
    reference.append([ref_up - ref_dn, ref_up + ref_dn])
reference = np.array(reference)
ref = reference.mean(axis=0)
ref_err = reference.std(axis=0, ddof=1) / np.sqrt(len(reference))

# estimator: f = 1 + 2Zr + sum_k c_k r^2 exp(-beta_k r)
betas = (0.0, 1.0, 3.0, 6.0)
bins = (0.1, 0.05, 0.02)
base, control, counts = [], [], []
for batch in range(20):
    pos = draw_determinant(200_000)
    pos = pos[rng.random(len(pos)) < pair_factor_squared(pos)]
    r, _, slope = slopes(pos)
    g = by_parts(1 + 2 * Z * r, 2 * Z, slope, r)
    base.append(np.array([g[0] + g[1], g[2]]).T)
    columns = []
    for b in betas:
        e = np.exp(-b * r)
        q = by_parts(r**2 * e, (2 * r - b * r**2) * e, slope, r)
        columns += [q[0] + q[1], q[2]]
    control.append(np.array(columns).T)
    counts.append(np.array([(r[0] < e).astype(float) + (r[1] < e) - (r[2] < e)
                            for e in bins]).T)
base, control, counts = map(np.concatenate, (base, control, counts))
pilot = len(base) // 4
n_li = len(base) - pilot
q_mean = control[pilot:].mean(axis=0)
q_err = control[pilot:].std(axis=0) / np.sqrt(n_li)
assert np.all(np.abs(q_mean) < 5.5 * q_err)       # the controls have zero mean

print("LITHIUM, samples after pilot:", n_li, " pilot:", pilot)
print(f"UHF energy, cusp basis       {energy:.5f} hartree")
print(f"UHF energy, Gaussian basis   {energy_gauss:.5f} hartree")
print(f"UHF spin density at nucleus  {hf_up-hf_dn:.4f} bohr^-3")
print(f"UHF total density at nucleus {hf_up+hf_dn:.4f} bohr^-3")
print(f"pair-factor range parameter  {kappa:.1f} bohr^-1")
print(f"small-r power, plain / inversion-averaged: {power_plain:.3f} / {power_aver:.3f}")
print(f"slope times distance to node {node_product:.4f}")
for k, (name, sign) in enumerate((("spin", -1), ("total", 1))):
    y = base[:, 0] + sign * base[:, 1]
    centred = control[:pilot] - control[:pilot].mean(axis=0)
    c_fit = np.linalg.lstsq(centred, -(y[:pilot] - y[:pilot].mean()), rcond=None)[0]
    raw = y[pilot:]
    tuned = raw + control[pilot:] @ c_fit
    raw_err, err = raw.std() / np.sqrt(n_li), tuned.std() / np.sqrt(n_li)
    assert abs(raw.mean() - ref[k]) < 5 * np.hypot(raw_err, ref_err[k])
    assert abs(tuned.mean() - ref[k]) < 5 * np.hypot(err, ref_err[k])
    assert tuned.std() < raw.std()
    print(f"{name} density, reference     {ref[k]:.4f} +- {ref_err[k]:.4f} bohr^-3")
    print(f"{name} density, f=1+2Zr       {raw.mean():.4f} +- {raw_err:.4f} bohr^-3,"
          f" std per sample {raw.std():.3f}")
    print(f"{name} density, fitted f      {tuned.mean():.4f} +- {err:.4f} bohr^-3,"
          f" std per sample {tuned.std():.3f}")
    if name == "spin":
        spin_value, spin_err, spin_std = tuned.mean(), err, tuned.std()
for k, eps in enumerate(bins):
    hist = counts[pilot:, k] / ball(eps)
    gain = (hist.std() / spin_std)**2
    print(f"spin histogram eps={eps:.2f} bohr: {hist.mean():.3f} +- "
          f"{hist.std()/np.sqrt(n_li):.3f} bohr^-3, variance ratio to fitted f {gain:.0f}")
assert gain > 100
print(f"lithium A/h per unit nuclear g factor: {mhz_per_g*spin_value:.1f} +- "
      f"{mhz_per_g*spin_err:.1f} MHz")
print("all good")
```

Printed output:

```
HYDROGEN, samples: 1000000
exact density at nucleus     0.318310 bohr^-3
histogram eps=0.10 bohr: 0.2717 +- 0.0080 bohr^-3, std per sample 8.05
histogram eps=0.05 bohr: 0.2769 +- 0.0230 bohr^-3, std per sample 23.00
histogram eps=0.02 bohr: 0.2984 +- 0.0944 bohr^-3, std per sample 94.37
best histogram radius        0.0558 bohr
its relative rms error       10.19 %
exponent of rms error in n   -0.1991
f=1 second moment, r_min=1e-4: 1011.4 bohr^-6
f=1 second moment, r_min=1e-5: 10129.8 bohr^-6
f=1+2r: 0.318415 +- 0.000313 bohr^-3, std per sample 0.3134
f=1+2r variance by quadrature 0.101321 bohr^-6
f=1+2r+2r^2: 0.318310 bohr^-3, largest deviation 1.3e-13
hydrogen A/h, fixed proton   1422.81 MHz
LITHIUM, samples after pilot: 1320425  pilot: 440141
UHF energy, cusp basis       -7.43271 hartree
UHF energy, Gaussian basis   -7.43275 hartree
UHF spin density at nucleus  0.2249 bohr^-3
UHF total density at nucleus 13.8255 bohr^-3
pair-factor range parameter  2.0 bohr^-1
small-r power, plain / inversion-averaged: -2.031 / -1.000
slope times distance to node 1.9997
spin density, reference     0.2251 +- 0.0010 bohr^-3
spin density, f=1+2Zr       0.2288 +- 0.0093 bohr^-3, std per sample 10.651
spin density, fitted f      0.2255 +- 0.0006 bohr^-3, std per sample 0.703
total density, reference     12.9569 +- 0.0013 bohr^-3
total density, f=1+2Zr       12.9686 +- 0.0087 bohr^-3, std per sample 10.006
total density, fitted f      12.9565 +- 0.0009 bohr^-3, std per sample 1.007
spin histogram eps=0.10 bohr: 0.112 +- 0.039 bohr^-3, variance ratio to fitted f 3965
spin histogram eps=0.05 bohr: 0.123 +- 0.123 bohr^-3, variance ratio to fitted f 40682
spin histogram eps=0.02 bohr: -0.203 +- 0.523 bohr^-3, variance ratio to fitted f 729398
lithium A/h per unit nuclear g factor: 180.5 +- 0.5 MHz
all good
```
